**Many-body dispersion energy: Cholesky log-determinants against diagonalization**

The program evaluates E = (1/2π)∫₀^∞ ln det S(u) du with S = 1 + A^{1/2}TA^{1/2}, where A(u) holds the polarizabilities at imaginary frequency iu and T is the multipole coupling matrix. It asserts agreement with the zero-point energy from diagonalizing the spring matrix C, for one and two frequency poles per site and for sites with quadrupoles. Distant pairs are asserted to reproduce C₆ and C₈. Further assertions cover the equal number of negative eigenvalues of C and S(0), the common stability limit of the one- and two-pole models, and two kinds of instability that a frequency grid or an LU determinant misses. The fitted convergence rate for a nearly unstable pair is asserted to lie within 12% of the prediction from the branch points. For the 64-site cluster, the output shows an error of 1.1×10⁻⁶ hartree with 8 nodes and 2.0×10⁻¹¹ hartree with 16. The 1.1×10⁻¹² hartree printed for 24 nodes is at the rounding level and does not measure the quadrature error. Counted operations confirm a ratio near 4 between tridiagonalization and one Cholesky factorization; the printed timings depend on the machine and are not asserted.

## Verification by program

```python
"""Many-body dispersion energy from Cholesky log-determinants.

Result under test (atomic units):
  E = 1/2 (sum sqrt(lambda) - sum omega)
    = 1/(2 pi) * integral_0^inf ln det S(u) du,
  S(u) = 1 + A(u)^(1/2) T A(u)^(1/2).
lambda : eigenvalues of the spring matrix C of all coupled oscillators
A(u)   : diagonal matrix of alpha(iu) = sum_k a_k w_k^2 / (w_k^2 + u^2)
a, w   : pole strengths and pole frequencies, arrays (poles, components)
T      : multipole coupling matrix with zero on-site blocks
S(0) is positive definite exactly when the oscillators are stable.
"""
import time
from functools import lru_cache
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.linalg import eigh_tridiagonal


def dipole_tensor(pos):
    count = len(pos)
    d = pos[:, None, :] - pos[None, :, :]
    r = np.linalg.norm(d, axis=2)
    np.fill_diagonal(r, 1.0)
    r = r[:, :, None, None]
    blocks = np.eye(3) / r**3 - 3 * d[..., :, None] * d[..., None, :] / r**5
    blocks[np.arange(count), np.arange(count)] = 0.0
    return blocks.transpose(0, 2, 1, 3).reshape(3 * count, 3 * count)


def screened_matrix(a, w, T, u):
    root = np.sqrt((a * w**2 / (w**2 + u**2)).sum(axis=0))
    return np.eye(len(T)) + root[:, None] * T * root[None, :]


def is_stable(a, w, T):
    try:
        np.linalg.cholesky(screened_matrix(a, w, T, 0.0))
        return True
    except np.linalg.LinAlgError:
        return False


def frequency_grid(m, u0):
    x, weight = np.polynomial.legendre.leggauss(m)
    return u0 * (1 + x) / (1 - x), 2 * u0 * weight / (1 - x)**2


def energy_cholesky(a, w, T, m, u0, check_static=True):
    if check_static and not is_stable(a, w, T):
        raise np.linalg.LinAlgError("unstable oscillators")
    total = 0.0
    for u, weight in zip(*frequency_grid(m, u0)):
        L = np.linalg.cholesky(screened_matrix(a, w, T, u))
        total += weight * 2 * np.log(np.diag(L)).sum()
    return total / (2 * np.pi)


def spring_matrix(a, w, T):
    poles = len(a)
    b = (w * np.sqrt(a)).ravel()
    C = b[:, None] * np.tile(T, (poles, poles)) * b[None, :]
    return C + np.diag(w.ravel()**2)


def energy_modes(a, w, T):
    lam = np.linalg.eigvalsh(spring_matrix(a, w, T))
    assert lam[0] > 0
    return 0.5 * (np.sqrt(lam).sum() - w.sum())


def c6_from_poles(a1, w1, a2, w2):
    return 1.5 * sum(p * q * v * s / (v + s)
                     for p, v in zip(a1, w1) for q, s in zip(a2, w2))


def cubic_cluster(edge, spacing):
    cells = np.array([(i, j, k) for i in range(edge)
                      for j in range(edge) for k in range(edge)])
    return spacing * cells.astype(float), cells.sum(axis=1) % 2


# ---- two-species cluster, two poles per species --------------------------
species_a = np.array([[30.0, 10.0], [12.0, 6.0]])
species_w = np.array([[0.3, 1.2], [0.5, 1.5]])
spacing, u0 = 7.0, 0.6
positions, kind = cubic_cluster(4, spacing)
T = dipole_tensor(positions)
a2 = np.repeat(species_a[kind].T, 3, axis=1)
w2 = np.repeat(species_w[kind].T, 3, axis=1)
print("sites:", len(positions), " spacing:", spacing, "bohr  u0:", u0, "hartree")
for s in range(2):
    print(f"species {s+1}: a = {species_a[s]} bohr^3, w = {species_w[s]} hartree")
print("matrix size, log-det:", len(T), "  diagonalization:", a2.size)
E_modes = energy_modes(a2, w2, T)
errors = {}
for m in (4, 8, 12, 16, 24):
    E_m = energy_cholesky(a2, w2, T, m, u0)
    errors[m] = abs(E_m - E_modes)
    print(f"m = {m:2d}: E = {E_m:.12f} hartree, error = {errors[m]:.1e} hartree")
assert errors[24] < 1e-10 and errors[8] < errors[4]
hartree_ev = physical_constants["Hartree energy in eV"][0]
print(f"E by diagonalization = {E_modes:.12f} hartree")
print(f"E per site = {1000*E_modes*hartree_ev/len(positions):.3f} meV")

# pair limit of the two-pole model for unlike species
R = 40.0
pair_T = dipole_tensor(np.array([[0, 0, 0], [0, 0, R]], float))
pair_a = np.repeat(species_a.T, 3, axis=1)
pair_w = np.repeat(species_w.T, 3, axis=1)
C6_pair = -energy_cholesky(pair_a, pair_w, pair_T, 24, u0) * R**6
C6_formula = c6_from_poles(species_a[0], species_w[0], species_a[1], species_w[1])
assert abs(C6_pair / C6_formula - 1) < 1e-5
print(f"unlike-pair C6: from E at 40 bohr {C6_pair:.4f}, "
      f"from poles {C6_formula:.4f} hartree bohr^6")

# one pole per species with the same static polarizability and like-pair C6
static = species_a.sum(axis=1)
C6_like = np.array([c6_from_poles(species_a[s], species_w[s],
                                species_a[s], species_w[s]) for s in range(2)])
w_eff = 4 * C6_like / (3 * static**2)
a1 = np.repeat(static[kind], 3)[None, :]
w1 = np.repeat(w_eff[kind], 3)[None, :]
E_single = energy_modes(a1, w1, T)
assert abs(energy_cholesky(a1, w1, T, 24, u0) - E_single) < 1e-10
print("static polarizabilities:", static, "bohr^3")
print("like-pair C6:", np.round(C6_like, 3), "hartree bohr^6")
print("one-pole frequencies:", np.round(w_eff, 5), "hartree")
print(f"one-pole E = {E_single:.9f} hartree, "
      f"relative change = {100*(E_single/E_modes-1):.3f} %")

# ---- stability limit under compression -----------------------------------
low, high = 3.0, spacing
assert not is_stable(a2, w2, T * (spacing / low)**3)
for _ in range(40):
    middle = 0.5 * (low + high)
    if is_stable(a2, w2, T * (spacing / middle)**3):
        high = middle
    else:
        low = middle
critical = high
for a, w in ((a2, w2), (a1, w1)):
    for factor, sign in ((1.0001, 1), (0.9999, -1)):
        T_near = T * (spacing / (factor * critical))**3
        assert sign * np.linalg.eigvalsh(spring_matrix(a, w, T_near))[0] > 0
T_dense = T * (spacing / (0.9 * critical))**3
negative_C = int((np.linalg.eigvalsh(spring_matrix(a2, w2, T_dense)) < 0).sum())
negative_S = int((np.linalg.eigvalsh(
    screened_matrix(a2, w2, T_dense, 0.0)) < 0).sum())
assert negative_C == negative_S > 0
print(f"critical spacing from Cholesky = {critical:.6f} bohr")
print("negative modes at 0.9 critical spacing: C", negative_C, " S(0)", negative_S)

# ---- nearly unstable pair: quadrature rate -------------------------------
alpha, omega = 40.0, 0.5


def line_pair(coupling):
    """Two sites whose softest mode has lambda = omega^2 (1 - coupling)."""
    distance = (2 * alpha / coupling)**(1 / 3)
    return np.array([[0, 0, 0], [0, 0, distance]], float)


def ellipse_parameter(Omega, scale):
    phi = np.arctan(Omega / scale)
    return np.cos(phi) + np.sin(phi) + np.sqrt(np.sin(2 * phi))


da, dw = np.full((1, 6), alpha), np.full((1, 6), omega)
soft_T = dipole_tensor(line_pair(0.9999))
E_soft = energy_modes(da, dw, soft_T)
Omega = np.sqrt(np.linalg.eigvalsh(spring_matrix(da, dw, soft_T)))
orders = np.arange(15, 66)
soft_error = np.array([abs(energy_cholesky(da, dw, soft_T, m, omega) - E_soft)
                       for m in orders])
measured = -np.polyfit(orders, np.log(orders * soft_error), 1)[0]
predicted = 2 * np.log(ellipse_parameter(Omega[0], omega))
assert abs(measured / predicted - 1) < 0.12  # oscillation disturbs the fit
u_balanced = np.sqrt(Omega[0] * Omega[-1])
error_balanced = abs(energy_cholesky(da, dw, soft_T, 20, u_balanced) - E_soft)
error_plain = soft_error[list(orders).index(20)]
assert error_balanced < 0.1 * error_plain
print(f"pair: alpha = {alpha} bohr^3, omega = {omega} hartree")
print(f"soft pair: Omega min, max = {Omega[0]:.6f}, {Omega[-1]:.6f} hartree")
print(f"soft pair: E = {E_soft:.9f} hartree")
print(f"log error decay per node: fitted {measured:.4f}, predicted {predicted:.4f}")
print(f"m = 20 error: u0 = {omega} hartree -> {error_plain:.2e} hartree")
print(f"m = 20 error: u0 = {u_balanced:.5f} hartree -> {error_balanced:.2e} hartree")

# ---- instabilities that a grid or an LU determinant does not see ---------
u_first = frequency_grid(16, omega)[0][0]
hidden_T = dipole_tensor(line_pair(1 + 0.5 * (u_first / omega)**2))
assert np.linalg.eigvalsh(spring_matrix(da, dw, hidden_T))[0] < 0
assert not is_stable(da, dw, hidden_T)
E_hidden = energy_cholesky(da, dw, hidden_T, 16, omega, check_static=False)
assert np.isfinite(E_hidden)
print(f"smallest node for m = 16: {u_first:.6f} hartree")
print(f"unstable pair missed by the grid: false E = {E_hidden:.6f} hartree")

one = line_pair(1.2)
two_pairs_T = dipole_tensor(np.vstack([one, one + np.array([60.0, 0, 0])]))
qa, qw = np.full((1, 12), alpha), np.full((1, 12), omega)
lam = np.linalg.eigvalsh(spring_matrix(qa, qw, two_pairs_T))
assert (lam < 0).sum() == 2 and not is_stable(qa, qw, two_pairs_T)
for u in np.append(0.0, frequency_grid(16, omega)[0]):
    assert np.linalg.slogdet(screened_matrix(qa, qw, two_pairs_T, u))[0] > 0
E_lu = sum(weight * np.linalg.slogdet(screened_matrix(qa, qw, two_pairs_T, u))[1]
           for u, weight in zip(*frequency_grid(400, omega))) / (2 * np.pi)
E_real = 0.5 * (np.sqrt(np.maximum(lam, 0)).sum() - qw.sum())
assert abs(E_lu - E_real) < 5e-3  # logarithmic singularity on the path
print("two unstable pairs: negative modes =", int((lam < 0).sum()),
      " LU determinant sign = + at all 16 nodes and u = 0")
print(f"LU value (m = 400) = {E_lu:.5f}, real part = {E_real:.5f} hartree")

# ---- dipoles and quadrupoles together ------------------------------------
X = sp.symbols("x y z", real=True)
x, y, z = X
inverse_r = 1 / sp.sqrt(x**2 + y**2 + z**2)
root3 = sp.sqrt(3)
# gradient polynomials: solid harmonics of rank l divided by (2l-1)!!
operators = [x, y, z, (2*z**2 - x**2 - y**2) / 6, root3*x*z / 3,
             root3*y*z / 3, root3*(x**2 - y**2) / 6, root3*x*y / 3]


@lru_cache(maxsize=None)
def derivative(powers):
    variables = [v for v, k in zip(X, powers) for _ in range(k)]
    return sp.diff(inverse_r, *variables)


def coupling(i, j):
    sign = -1 if i < 3 else 1
    terms = sp.Poly(sp.expand(operators[i] * operators[j]), *X).terms()
    return sign * sum(c * derivative(powers) for powers, c in terms)


pair_block = sp.lambdify(X, sp.Matrix(8, 8, coupling), "numpy", cse=True)


def multipole_tensor(pos):
    count = len(pos)
    full = np.zeros((8 * count, 8 * count))
    for i in range(count):
        for j in range(i + 1, count):
            block = np.array(pair_block(*(pos[j] - pos[i])), float)
            full[8*i:8*i+8, 8*j:8*j+8] = block
            full[8*j:8*j+8, 8*i:8*i+8] = block.T
    return full


dip_a, quad_a, dip_w, quad_w = 40.0, 300.0, 0.35, 0.5
site_a = np.array([dip_a] * 3 + [quad_a] * 5)
site_w = np.array([dip_w] * 3 + [quad_w] * 5)
triangle = np.array([[0, 0, 0], [8, 0, 0], [3, 7, 2]], float)
T_multi = multipole_tensor(triangle)
ma, mw = np.tile(site_a, 3)[None, :], np.tile(site_w, 3)[None, :]
dipoles = np.arange(24) % 8 < 3
T_dip = T_multi[np.ix_(dipoles, dipoles)]
assert np.allclose(T_dip, dipole_tensor(triangle), atol=1e-13)
E_multi = energy_cholesky(ma, mw, T_multi, 24, 0.4)
E_dip = energy_cholesky(ma[:, dipoles], mw[:, dipoles], T_dip, 24, 0.4)
assert abs(E_multi - energy_modes(ma, mw, T_multi)) < 1e-11
scaled = []
for R in (30.0, 45.0):
    ends = np.array([[0, 0, 0], [0, 0, R]], float)
    pair_all = energy_cholesky(ma[:, :16], mw[:, :16],
                               multipole_tensor(ends), 24, 0.4)
    pair_dip = energy_cholesky(np.full((1, 6), dip_a), np.full((1, 6), dip_w),
                               dipole_tensor(ends), 24, 0.4)
    scaled.append((R**2, -(pair_all - pair_dip) * R**8))
(r1, y1), (r2, y2) = scaled
C8_pair = (r1 * y1 - r2 * y2) / (r1 - r2)
u, weight = frequency_grid(40, 0.4)
C8_integral = 15 / np.pi * np.sum(weight * dip_a * dip_w**2 / (dip_w**2 + u**2)
                                  * quad_a * quad_w**2 / (quad_w**2 + u**2))
assert abs(C8_pair / C8_integral - 1) < 1e-3
print("triangle sites (bohr):", triangle.astype(int).tolist())
print(f"dipole: {dip_a} bohr^3 at {dip_w} hartree; "
      f"quadrupole: {quad_a} bohr^5 at {quad_w} hartree")
print(f"triangle E: dipoles {E_dip:.9f}, with quadrupoles {E_multi:.9f} hartree")
print(f"C8: from distant pairs {C8_pair:.2f}, from integral {C8_integral:.2f} "
      "hartree bohr^8")


# ---- operation counts in working factorizations --------------------------
def counted_cholesky(matrix):
    M, size, flops = matrix.copy(), len(matrix), 0
    for k in range(size):
        M[k, k] = np.sqrt(M[k, k])
        M[k+1:, k] /= M[k, k]
        flops += M[k:, k].size
        for j in range(k + 1, size):
            M[j:, j] -= M[j:, k] * M[j, k]
            flops += 2 * M[j:, j].size
    return np.tril(M), flops


def counted_tridiagonal(matrix):
    M, size, flops, off = matrix.copy(), len(matrix), 0, []
    for k in range(size - 2):
        v = M[k+1:, k].copy()
        head = -np.copysign(np.linalg.norm(v), v[0])
        off.append(head)
        v[0] -= head
        v /= np.linalg.norm(v)
        sub = M[k+1:, k+1:]
        p = 2 * (sub @ v)
        q = p - (p @ v) * v
        flops += 2 * sub.size + 10 * v.size
        for j in range(len(v)):
            sub[j:, j] -= v[j:] * q[j] + q[j:] * v[j]
            flops += 4 * v[j:].size
            sub[j, j:] = sub[j:, j].copy()
    off.append(M[-1, -2])
    return np.diag(M).copy(), np.array(off), flops


size = 150
random_matrix = np.random.default_rng(7).normal(size=(size, size))
trial = random_matrix @ random_matrix.T / size + np.eye(size)
L, flops_cholesky = counted_cholesky(trial)
diagonal, off, flops_tridiagonal = counted_tridiagonal(trial)
assert np.allclose(L @ L.T, trial)
assert np.allclose(eigh_tridiagonal(diagonal, off, eigvals_only=True),
                   np.linalg.eigvalsh(trial))
assert abs(flops_cholesky / (size**3 / 3) - 1) < 0.05
assert abs(flops_tridiagonal / (4 * size**3 / 3) - 1) < 0.05
print(f"operations at n = {size}: Cholesky {flops_cholesky}, "
      f"tridiagonalization {flops_tridiagonal}, "
      f"ratio {flops_tridiagonal/flops_cholesky:.3f}")


# ---- library timings, dependent on the machine ---------------------------
def best_time(task):
    times = []
    for _ in range(2):
        start = time.perf_counter()
        task()
        times.append(time.perf_counter() - start)
    return 1000 * min(times)


big_pos, big_kind = cubic_cluster(6, spacing)
big_T = dipole_tensor(big_pos)
big_a2 = np.repeat(species_a[big_kind].T, 3, axis=1)
big_w2 = np.repeat(species_w[big_kind].T, 3, axis=1)
big_a1 = np.repeat(static[big_kind], 3)[None, :]
big_w1 = np.repeat(w_eff[big_kind], 3)[None, :]
t_grid = best_time(lambda: energy_cholesky(big_a2, big_w2, big_T, 16, u0))
t_one = best_time(lambda: energy_modes(big_a1, big_w1, big_T))
t_two = best_time(lambda: energy_modes(big_a2, big_w2, big_T))
print(f"timing, {len(big_pos)} sites: two-pole log-det, m = 16 plus u = 0: "
      f"{t_grid:.0f} ms")
print(f"timing, diagonalization: one pole {t_one:.0f} ms, two poles {t_two:.0f} ms")
print("checks complete")
```

It prints:

```
sites: 64  spacing: 7.0 bohr  u0: 0.6 hartree
species 1: a = [30. 10.] bohr^3, w = [0.3 1.2] hartree
species 2: a = [12.  6.] bohr^3, w = [0.5 1.5] hartree
matrix size, log-det: 192   diagonalization: 384
m =  4: E = -0.453466702598 hartree, error = 1.9e-03 hartree
m =  8: E = -0.451596315230 hartree, error = 1.1e-06 hartree
m = 12: E = -0.451597440533 hartree, error = 1.2e-08 hartree
m = 16: E = -0.451597452980 hartree, error = 2.0e-11 hartree
m = 24: E = -0.451597452961 hartree, error = 1.1e-12 hartree
E by diagonalization = -0.451597452960 hartree
E per site = -192.009 meV
unlike-pair C6: from E at 40 bohr 292.2795, from poles 292.2794 hartree bohr^6
static polarizabilities: [40. 18.] bohr^3
like-pair C6: [508.5 175.5] hartree bohr^6
one-pole frequencies: [0.42375 0.72222] hartree
one-pole E = -0.446719146 hartree, relative change = -1.080 %
critical spacing from Cholesky = 4.987070 bohr
negative modes at 0.9 critical spacing: C 41  S(0) 41
pair: alpha = 40.0 bohr^3, omega = 0.5 hartree
soft pair: Omega min, max = 0.005000, 0.707089 hartree
soft pair: E = -0.178022151 hartree
log error decay per node: fitted 0.2890, predicted 0.2819
m = 20 error: u0 = 0.5 hartree -> 2.88e-06 hartree
m = 20 error: u0 = 0.05946 hartree -> 4.68e-09 hartree
smallest node for m = 16: 0.002664 hartree
unstable pair missed by the grid: false E = -0.180978 hartree
two unstable pairs: negative modes = 2  LU determinant sign = + at all 16 nodes and u = 0
LU value (m = 400) = -0.36020, real part = -0.36101 hartree
triangle sites (bohr): [[0, 0, 0], [8, 0, 0], [3, 7, 2]]
dipole: 40.0 bohr^3 at 0.35 hartree; quadrupole: 300.0 bohr^5 at 0.5 hartree
triangle E: dipoles -0.004196283, with quadrupoles -0.007993321 hartree
C8: from distant pairs 18529.42, from integral 18529.41 hartree bohr^8
operations at n = 150: Cholesky 1136275, tridiagonalization 4589184, ratio 4.039
timing, 216 sites: two-pole log-det, m = 16 plus u = 0: 444 ms
timing, diagonalization: one pole 75 ms, two poles 754 ms
checks complete
```
